Cumulative-damage failure times for low-k dielectrics under arbitrary voltage waveforms

A calculation of dielectric failure time under a changing voltage has to settle what is interpolated between two samples of the waveform: the damage rate or its logarithm. On an ordinary voltage ramp sampled once per second, the first choice overstates the accumulated damage by 31 % in the example below, while the second gives it to rounding error. The logarithm is not always the better choice: for the rapid ripple treated below, interpolating the rate itself is more accurate at the same sampling step.

**The damage model**

Let a dielectric held at a constant field of magnitude E fail after the time

τ(E) = t0 exp(−γE).

Here t0 is the life extrapolated to zero field and γ is the field acceleration. Sample lives scatter, so t0 is taken as the characteristic life, by which 63.2 % of samples have failed. For a changing field, assume linear cumulative damage: each interval dt uses up the fraction dt/τ of the life, so that

D(t) = ∫₀ᵗ dt′/τ(E(t′)), with failure at D = 1.

This assumes that the rate depends on the present field alone, that nothing heals, and that the temperature is fixed.

The example uses rough typical values for a SiCOH-type low-k dielectric between copper lines at 125 °C: γ = 4 cm/MV, t0 = 5×10¹⁰ s and a line spacing of 20 nm. Since 1 V/nm = 10 MV/cm, each volt adds 10/20 = 0.5 MV/cm, and a ramp of 1 V/s is a field ramp R = 0.5 MV/cm/s.

**A test worked by hand**

The voltage rises from zero to 10 V at 1 V/s, stays there for 60 s, drops to zero for 30 s, and then rises again at 1 V/s until the dielectric fails.

On a ramp E = Rt from zero, the damage is

D = (1/t0) ∫₀ᵗ exp(γRt′) dt′ = [exp(γRt) − 1]/(γRt0).

The denominator is γRt0 = 4 × 0.5 × 5×10¹⁰ = 10¹¹. At 10 V the field is 5 MV/cm and γE = 20, so the three parts before the second ramp contribute

first ramp: (e²⁰ − 1)/10¹¹ = 0.00485
hold: 60 e²⁰/(5×10¹⁰) = 0.58220
rest: 30/(5×10¹⁰) = 6.0×10⁻¹⁰

Their sum is D_pre = 0.58705. The second ramp must supply the remainder:

[exp(γE) − 1]/(γRt0) = 1 − D_pre.

Multiplying by γRt0, adding 1 and taking the logarithm gives

γE = ln[1 + γRt0(1 − D_pre)].

With the numbers, E = ln(1 + 10¹¹ × 0.41295)/4 = 6.111 MV/cm, or 12.222 V. This ramp starts at 100 s, so failure comes at 112.222 s.

A fresh sample has D_pre = 0, and the same line becomes the ramp result

γE_bd = ln(1 + γRt0).

It gives E_bd = 6.332 MV/cm, or 12.664 V. Using up 59 % of the life has lowered the breakdown voltage by only 0.44 V, because the ramp takes the logarithm of the remaining life. In this model a ramp to failure is therefore a weak detector of earlier damage, unless little life is left: with D_pre = 0.99 the breakdown voltage would fall by 2.30 V.

The ramp result has two limits. If γRt0 ≪ 1, then ln(1 + x) ≈ x gives E_bd ≈ Rt0: the sample fails near t0, before the field has accelerated anything. At γRt0 = 0.01 the failure time is 0.99503 t0. If γRt0 ≫ 1, the 1 is negligible and each tenfold increase of R raises E_bd by ln(10)/γ = 0.576 MV/cm. Ramps of 0.1, 1 and 10 V/s give 5.756, 6.332 and 6.908 MV/cm.

**One segment in general**

Define the log rate

g(t) = ln(1/τ) = γE(t) − ln t0.

If the voltage is piecewise linear and does not change sign within a segment, g is linear there. Let a segment have length h, end values a and b, and Δ = b − a. With u the time since its start,

∫₀ʰ exp(a + Δu/h) du = h eᵃ (e^Δ − 1)/Δ.

For Δ > 0, take e^Δ out of the bracket and use eᵃe^Δ = eᵇ, which gives h eᵇ(1 − e^(−Δ))/Δ. For Δ < 0, put Δ = −|Δ|; the two minus signs cancel and leave h eᵃ(1 − e^(−|Δ|))/|Δ|. In both cases the larger end value stands in front:

ΔD = h exp[max(a, b)] (1 − e^(−|Δ|))/|Δ|.

As Δ → 0 the last factor tends to 1, leaving h eᵃ, as for the hold above. The program-ready quantity is the logarithm,

ln ΔD = ln h + max(a, b) + ln[(1 − e^(−|Δ|))/|Δ|].

The difference 1 − e^(−|Δ|) should be evaluated with an expm1 function, which avoids cancellation at small |Δ|.

Two damages with logarithms x and y are added by taking out the larger:

ln(eˣ + eʸ) = max(x, y) + ln(1 + e^(−|x − y|)).

The remaining exponential is at most 1, so it cannot overflow. The example itself would fit in ordinary double precision. A ramp with γ = 50, R = 1 and ln t0 = 1500, in consistent units, would not, since e¹⁵⁰⁰ is too large to represent. The logarithmic form returns E_bd = 30.078240, in agreement with multiprecision arithmetic.

**Locating the failure inside a segment**

Let failure be defined by a threshold D*, normally 1. Damage never decreases, so the first segment at whose end D ≥ D* contains the event. If D_before is the damage at the start of that segment, the fraction s of the segment that elapses before failure satisfies

h eᵃ (e^(sΔ) − 1)/Δ = D* − D_before.

Define

q = (D* − D_before)/(h eᵃ).

Then e^(sΔ) − 1 = qΔ, and therefore

s = ln(1 + qΔ)/Δ, or s = q if Δ = 0.

The numerator of q also comes from logarithms:

ln(D* − D_before) = ln D* + ln[1 − exp(ln D_before − ln D*)].

For a rising segment, qΔ may be huge, so ln(1 + qΔ) is computed as the log-sum of 0 and ln q + ln Δ. For a falling segment the argument is 1 − q|Δ|. It is positive because the segment's whole damage covers the missing part: q ≤ (1 − e^(−|Δ|))/|Δ|, hence q|Δ| ≤ 1 − e^(−|Δ|) < 1.

The complete procedure is short:

1. Place nodes at every corner of the waveform and at every zero crossing. Represent a jump by two nodes at the same time.
2. Compute g at the nodes and ln ΔD for each segment.
3. Accumulate ln D by the log-sum.
4. Find the first segment that reaches ln D*, and compute s there. If there is none, the part survives the waveform.

**Why the ramp comes out independent of the nodes**

Suppose the event lies in a segment of a ramp that starts at time tᵢ. Then eᵃ = exp(γRtᵢ)/t0, Δ = γRh and D_before = [exp(γRtᵢ) − 1]/(γRt0). With D* = 1,

qΔ = (1 − D_before) γRt0 exp(−γRtᵢ)
= [γRt0 + 1 − exp(γRtᵢ)] exp(−γRtᵢ)
= (1 + γRt0) exp(−γRtᵢ) − 1.

So ln(1 + qΔ) = ln(1 + γRt0) − γRtᵢ, and the failure time is

tᵢ + sh = tᵢ + [ln(1 + γRt0) − γRtᵢ]/(γR) = ln(1 + γRt0)/(γR).

Both tᵢ and h have dropped out. Numerically, five unevenly spaced nodes, at 0, 0.3, 0.37, 0.9 and 1.4 times the failure time, were used for the three ramps above and for the slow case γRt0 = 0.01. The largest relative difference from the formula was 9×10⁻¹⁶. The formula itself agreed to 6×10⁻¹⁴ with failure times found by adaptive quadrature of the damage integral and root finding.

Now interpolate the rate itself. The trapezoidal rule assigns h(eᵃ + eᵇ)/2 to a segment whose true damage is h(eᵇ − eᵃ)/Δ. The ratio is

(Δ/2)(e^Δ + 1)/(e^Δ − 1) = (Δ/2) coth(Δ/2).

Nodes 1 s apart on the 1 V/s ramp have Δ = 2, and the ratio is coth 1 = 1.313. It is the same for every segment. Since the last segments carry most of the damage, refining only those removes most of the error in the total. For small Δ the excess is Δ²/12, so this rule needs γ times the field change per step to be small. The log-rate rule does not need that on a linear ramp.

**Jumps, falling fields and sign changes**

A voltage raised in steps gives a staircase instead of a ramp. Take 0.5 V steps lasting 0.5 s each, with the first level at 0 V. The damage before the 12.5 V level is 0.4191. That level starts at 12.5 s and has γE = 25, so failure takes a further

(1 − 0.4191) × 5×10¹⁰/e²⁵ = 0.403 s,

and comes at 12.903 s. The continuous ramp of the same mean rate fails at 12.664 s. The staircase lasts longer because each level lies at or below the ramp.

On a field falling from E0 at rate R, the damage down to zero is [exp(γE0) − 1]/(γRt0), the same as on the way up. A sample therefore survives a complete fall if E0 < E_bd. From 6.2 MV/cm it survives with D = 0.5895; from 6.5 MV/cm it fails after 0.3576 s.

Sign changes need care because the rate depends on |E|. Consider a sweep from −3 to +3 MV/cm in 2 s. With nodes at its ends alone, both values of g are equal and the method sees a constant 3 MV/cm. The assigned damage is 2e¹²/t0, whereas the true damage is 2(e¹² − 1)/(12 t0). The ratio, 12/(1 − e⁻¹²) = 12.00, is removed by one node at zero field.

**Smooth waveforms and an error bound**

For a curved waveform, or another field law, g is no longer linear between nodes. Let g̃ be its interpolation, and suppose |g − g̃| ≤ ε everywhere. Then

e^(−ε) exp(g̃) ≤ exp(g) ≤ e^ε exp(g̃).

Integration preserves these inequalities, so the true damage D and the computed damage D̃ satisfy e^(−ε)D̃ ≤ D ≤ e^εD̃. At the true failure D = D*, which puts D̃ between D*e^(−ε) and D*e^ε. Running the event location with these two thresholds therefore brackets the true failure time.

To find ε, fix a point u inside a segment and choose K so that

φ(v) = g(v) − g̃(v) − Kv(v − h)

vanishes at v = u. It also vanishes at 0 and h. Three zeros of φ imply two zeros of φ′ and one of φ″, at some ξ. Since g̃″ = 0, this gives g″(ξ) = 2K, and

g(u) − g̃(u) = g″(ξ) u(u − h)/2.

The product u(h − u) is at most h²/4. If |g″| ≤ M, then

ε = Mh²/8.

This bound needs a finite M. It fails, for example, for a square-root law, ln τ = c − k√E, on a ramp that starts at zero field, because g″ is unbounded there. In the first segment the largest interpolation error is then k√(Rh)/4, which falls only as √h, so ε has to be found directly for that segment.

As an example with finite M, return to the exponential law and add a 50 Hz ripple of 0.5 V amplitude to the ramp:

E = A + Rt + A sin ωt, A = 0.25 MV/cm.

The offset A keeps the field from changing sign. Here M = γAω² = (2π × 50)² s⁻², because γA = 1. A node step of 0.2 ms gives ε = 4.93×10⁻⁴. The computed failure time is 12.045617 s, with the bracket 12.045500 to 12.045735 s. A midpoint sum of the rate with 10 μs steps gives 12.045582 s, inside the bracket. Halving the step from 0.8 to 0.4 ms reduced the error relative to that sum by a factor of 4.07, close to the factor 4 of a second-order method.

In this example the log-rate rule is not the more accurate one. With the same 0.2 ms step, the trapezoidal rule on the rate comes within 1 μs of the midpoint sum, against 35 μs for the log-rate rule, because the trapezoidal errors nearly cancel over each full period of the ripple. The bracket above belongs to the log-rate rule, but it is not a unique advantage: a bound on the curvature of the rate itself gives the trapezoidal rule a bracket too.

The ripple also has a physical effect. During one period the ramp raises γE by only 0.04, so the damage rate is multiplied, to good approximation, by the period average of exp(γA sin ωt). That average is the modified Bessel function I₀(γA). For γRt0 ≫ 1 the mean field at failure is then

E ≈ ln[γRt0/I₀(γA)]/γ = 6.273 MV/cm,

while the integration gives A + Rt = 6.273 MV/cm. The average ignores where in the cycle failure falls, so the agreement is not exact. The difference cannot much exceed the 0.01 MV/cm that the ramp gains per period; here, as the phase at failure runs over a cycle, it stays within about 0.0014 MV/cm. The ripple lowers the mean breakdown field by 0.059 MV/cm, much less than its own amplitude.

**What the numbers mean for a real dielectric**

The chosen spacing, temperature and breakdown field of several MV/cm lie in the regime of advanced copper interconnects, but γ and t0 vary with material and process. Real structures break the assumption of one uniform gap and one life. Suppose sample lives are Wτ(E), with W following a Weibull law of shape β and scale 1, since τ is the characteristic life. A sample has failed once D ≥ W, so the failed fraction is

F = 1 − exp(−D^β).

Solving for the threshold gives D* = [−ln(1 − F)]^(1/β). For an assumed β = 1.5 and F = 1 %, D* = 0.0466, and the breakdown voltage falls from 12.66 to 11.13 V. A gap narrowed from 20 to 18 nm, at the same 1 V/s, gives 11.45 V. A sample 10 K hotter, with an assumed effective activation energy of 0.5 eV, has 0.700 of the life and breaks down at 12.49 V. These shifts far exceed the error of the log-rate rule, which is exact on the ramp. They need not exceed that of a coarse rule: the trapezoidal rule on the rate with 1 s nodes lowers the breakdown voltage by about 0.18 V, as much as the 10 K change.

The field law matters most far from the fields at which the lives are known. Compare a square-root law, ln τ = c − k√E, with the exponential law, giving both the same life and slope at Eₘ = 5 MV/cm. Equal slopes require k/(2√Eₘ) = γ, so k = 2γ√Eₘ. Equal lives then require c = ln t0 + γEₘ. Subtracting the two logarithms gives

ln(τ_root/τ_exp) = γEₘ − 2γ√(EₘE) + γE = γ(√Eₘ − √E)².

The square-root law thus predicts the longer life on both sides of Eₘ. On the ramp this is hardly visible, because breakdown comes near 6.33 MV/cm, where γ(√Eₘ − √E)² is only 0.31: integrating the square-root law numerically gives 12.78 V instead of 12.66 V, a difference of 1 %. A matching field farther from breakdown would give a larger difference. At 0.8 V, or 0.40 MV/cm, the characteristic lives are 320 years and 9.4×10⁶ years, a ratio of 2.9×10⁴.

Agreement with the ramp formula therefore validates the integration, not the exponential law at use voltage. Lives measured at lower fields, closer to use, test that extrapolation most directly. Recovery under alternating voltage lies outside the model altogether, and its effect has not been sized here; if it occurs, the damage integral needs a healing term, and the life predicted without one is too short.
